# Optimal Wall Thickness in Deep Laminar Microchannel Coolers: verification in Python

```python
"""Deep laminar microchannels: the best wall thickness equals the channel width.

Result under test: for channels of fixed width w and walls of thickness t,
the fin conductance per chip area G = sqrt(2 h k t)/(w + t) is largest at t = w.
h: wall-to-water heat transfer coefficient, h = Nu k_f/(2 w)
k, k_f: conductivity of silicon and water; Nu: Nusselt number on diameter 2 w
fin length: sqrt(k t/(2 h)), the distance heat climbs in a wall
xi = 2 h x/(rho c u w): warming coordinate along the flow (u is mean speed)
R(xi): chip temperature rise at x divided by q/G, for uniform chip flux q
SI units inside the program; engineering units in the printed output.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.integrate import quad, solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix, csc_matrix, diags, kron
from scipy.sparse.linalg import splu, spsolve
from scipy.special import ive

# Chosen geometry and operation; rough typical material values near 300 K
w, H, L = 20e-6, 600e-6, 3e-3
pressure_drop, q_chip, T_coolant = 2e5, 5e6, 300.0
k, k_f = 140.0, 0.61
rho, c_p, viscosity = 1000.0, 4180.0, 8.5e-4
k_exponent = 1.3          # silicon conductivity falls roughly as T**(-1.3)


def best_ratio(objective, low=0.1, high=3.0):
    """Thickness ratio t/w that minimizes objective(t)."""
    found = minimize_scalar(lambda r: objective(r * w), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-6})
    return found.x


# Nusselt number from the energy equation between plates, y in [-1, 1]
y, s_var = sp.symbols("y s")
speed = sp.Rational(3, 2) * (1 - y**2)
slope = sp.integrate(speed.subs(y, s_var), (s_var, 0, y))
profile = sp.integrate(slope.subs(y, s_var), (s_var, 0, y))
wall_minus_bulk = sp.integrate(speed * (profile.subs(y, 1) - profile),
                               (y, -1, 1)) / 2
nusselt_exact = sp.simplify(4 / wall_minus_bulk)
assert nusselt_exact == sp.Rational(140, 17)
Nu = float(nusselt_exact)
h = Nu * k_f / (2 * w)
fin_length = np.sqrt(k * w / (2 * h))


def fin_flow_discrete(t, depth, nodes=3000):
    """Root heat flow per kelvin and per length, from a discretized wall."""
    dy = depth / nodes
    a = k * t / dy
    loss = 2 * h * dy
    bands = np.zeros((3, nodes))
    bands[0, 1:] = -a
    bands[1] = 2 * a + loss
    bands[2, :-1] = -a
    bands[1, -1] = a + loss / 2
    rhs = np.zeros(nodes)
    rhs[0] = a
    theta = solve_banded((1, 1), bands, rhs)
    return a * (1 - theta[0]) + loss / 2


def G_formula(t):
    return np.sqrt(2 * h * k * t) / (w + t)


deep = 16 * fin_length
G_discrete = fin_flow_discrete(w, deep) / (2 * w)
G_best = np.sqrt(Nu * k * k_f) / (2 * w)
assert abs(G_discrete / G_best - 1) < 1e-4
ratio_deep = best_ratio(lambda t: -fin_flow_discrete(t, deep) / (w + t))
assert abs(ratio_deep - 1) < 1e-3
half_loss = 1 - fin_flow_discrete(w / 2, deep) / (1.5 * w) / G_discrete
double_loss = 1 - fin_flow_discrete(2 * w, deep) / (3 * w) / G_discrete
assert abs(half_loss - double_loss) < 1e-4
assert abs(half_loss - (1 - G_formula(w / 2) / G_best)) < 1e-4

# Finite depth with unwarmed coolant: implicit optimum condition
def depth_condition(ratio, depth):
    two_n = 2 * depth * np.sqrt(2 * h / (k * ratio * w))
    return (np.sinh(two_n) - two_n) / (np.sinh(two_n) + two_n)


shallow = 1.5 * fin_length
ratio_shallow = best_ratio(lambda t: -fin_flow_discrete(t, shallow) / (w + t))
assert abs(ratio_shallow - depth_condition(ratio_shallow, shallow)) < 2e-3
assert ratio_shallow < 0.95
ratio_H_cold = best_ratio(lambda t: -fin_flow_discrete(t, H) / (w + t))
assert abs(ratio_H_cold - depth_condition(ratio_H_cold, H)) < 2e-3

# Cooled channel floor, same h as on the walls
eps = np.sqrt(Nu * k_f / (4 * k))
ratio_floor = (np.sqrt(1 + eps**2) - eps)**2
ratio_floor_num = best_ratio(
    lambda t: -(fin_flow_discrete(t, deep) + h * w) / (w + t))
assert abs(ratio_floor - ratio_floor_num) < 1e-3

# Flow and warming of the coolant
u = pressure_drop * w**2 / (12 * viscosity * L)
reynolds = rho * u * 2 * w / viscosity
prandtl = viscosity * c_p / k_f
xi_out = 2 * h * L / (rho * c_p * u * w)
assert reynolds < 2000


def R_deep(xi):
    return (1 + xi) * ive(0, xi / 2) + xi * ive(1, xi / 2)


def R_finite(xi, N, terms=4000):
    lam = (np.arange(1, terms + 1) * np.pi / N)**2
    part = -np.expm1(-lam * xi / (1 + lam)) / (lam * (1 + lam))
    return 1 / np.tanh(N) + xi / N + 2 / N * part.sum()


# Numerical inversion of the Laplace transforms of the coupled equations
mp.mp.dps = 20
for xi_test in (0.7, xi_out):
    inverse = mp.invertlaplace(lambda s: mp.sqrt((1 + s) / s) / s,
                               xi_test, method="talbot")
    assert abs(float(mp.re(inverse)) - R_deep(xi_test)) < 1e-5
    inverse = mp.invertlaplace(
        lambda s: mp.sqrt((1 + s) / s) / s * mp.coth(2 * mp.sqrt(s / (1 + s))),
        xi_test, method="talbot")
    assert abs(float(mp.re(inverse)) - R_finite(xi_test, 2.0)) < 1e-5
assert abs(R_finite(xi_out, 60.0) - R_deep(xi_out)) < 1e-5


def outlet_rise_finite(t, depth=H):
    N = depth * np.sqrt(2 * h / (k * t))
    return q_chip / G_formula(t) * R_finite(xi_out, N)


def outlet_rise_resolved(t, depth, water_depth_conduction=False):
    """March along the flow, resolving water temperature across the channel."""
    ny, nz, nx = 120, 14, 80
    grid = depth * np.sinh(3 * np.linspace(0, 1, ny)) / np.sinh(3)
    gaps = np.diff(grid)
    volume = np.zeros(ny)
    volume[:-1] += gaps / 2
    volume[1:] += gaps / 2
    main = np.zeros(ny)
    main[:-1] += 1 / gaps
    main[1:] += 1 / gaps
    along_depth = diags([-1 / gaps, main, -1 / gaps], [-1, 0, 1])
    dz = w / 2 / nz
    links = np.full(nz, k_f / dz)
    links[0] *= 2
    across = np.zeros((nz + 1, nz + 1))
    for i, g in enumerate(links):
        across[i, i] += g
        across[i + 1, i + 1] += g
        across[i, i + 1] -= g
        across[i + 1, i] -= g
    depth_weight = np.zeros(nz + 1)
    depth_weight[0] = k * t / 2
    if water_depth_conduction:
        depth_weight[1:] = k_f * dz
    eta = 1 - (np.arange(nz) + 0.5) / nz
    velocity = 1 - eta**2
    velocity *= u / velocity.mean()
    carry = np.r_[0.0, rho * c_p * velocity * dz / (L / nx)]
    mass = kron(diags(volume), diags(carry)).tocsc()
    conduction = (kron(diags(volume), csc_matrix(across))
                  + kron(along_depth, diags(depth_weight)))
    solver = splu((conduction + mass).tocsc())
    source = np.zeros(ny * (nz + 1))
    source[0] = q_chip * (w + t) / 2
    temperature = np.zeros_like(source)
    for _ in range(nx):
        temperature = solver.solve(mass @ temperature + source)
    return temperature[0]


very_deep = 20 * fin_length
ratio_warm = best_ratio(lambda t: outlet_rise_resolved(t, very_deep), 0.5, 2)
assert abs(ratio_warm - 1) < 0.01
ratio_water = best_ratio(
    lambda t: outlet_rise_resolved(t, very_deep, True), 0.5, 2)
assert -0.03 < ratio_water - ratio_warm < 0
rise_deep = q_chip / G_best * R_deep(xi_out)
rise_resolved = outlet_rise_resolved(w, very_deep)
assert abs(rise_resolved / rise_deep - 1) < 0.10   # Nu differs near the inlet
ratio_H_warm = best_ratio(outlet_rise_finite)
ratio_H_resolved = best_ratio(lambda t: outlet_rise_resolved(t, H))
assert abs(ratio_H_warm - ratio_H_resolved) < 0.05
assert ratio_H_warm < ratio_H_cold
rise_H = outlet_rise_finite(w)
rise_H_best = outlet_rise_finite(ratio_H_warm * w)
ratio_2H_warm = best_ratio(lambda t: outlet_rise_finite(t, 2 * H))


def silicon_cell_resistance(t, h_floor):
    """Two-dimensional silicon: base slab plus half wall, unwarmed coolant."""
    n, base_rows, fin_rows = 12, 24, 60
    base = 2 * w
    dx = np.r_[np.full(n, t / 2 / n), np.full(n, w / 2 / n)]
    edges = 10 * fin_length * np.sinh(4 * np.linspace(0, 1, fin_rows + 1))
    dy = np.r_[np.full(base_rows, base / base_rows),
               np.diff(edges / np.sinh(4))]
    index = -np.ones((base_rows + fin_rows, 2 * n), dtype=int)
    index[:base_rows] = np.arange(base_rows * 2 * n).reshape(base_rows, 2 * n)
    index[base_rows:, :n] = (base_rows * 2 * n
                             + np.arange(fin_rows * n).reshape(fin_rows, n))
    size = index.max() + 1
    rows, cols, vals = [], [], []
    diagonal = np.zeros(size)

    def link(a, b, g):
        diagonal[a] += g
        diagonal[b] += g
        rows.extend((a, b))
        cols.extend((b, a))
        vals.extend((-g, -g))

    for j in range(base_rows + fin_rows):
        for i in range(2 * n):
            a = index[j, i]
            if a < 0:
                continue
            if i + 1 < 2 * n:
                b = index[j, i + 1]
                if b >= 0:
                    link(a, b, 2 * k * dy[j] / (dx[i] + dx[i + 1]))
                else:
                    diagonal[a] += dy[j] / (dx[i] / 2 / k + 1 / h)
            if j + 1 < base_rows + fin_rows:
                b = index[j + 1, i]
                if b >= 0:
                    link(a, b, 2 * k * dx[i] / (dy[j] + dy[j + 1]))
                elif h_floor > 0:
                    diagonal[a] += dx[i] / (dy[j] / 2 / k + 1 / h_floor)
    matrix = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsc()
    rhs = np.zeros(size)
    rhs[:2 * n] = dx
    theta = spsolve((matrix + diags(diagonal)).tocsc(), rhs)
    return theta[:2 * n] @ dx / dx.sum() + dy[0] / 2 / k - base / k


ratio_root = best_ratio(lambda t: silicon_cell_resistance(t, 0.0), 0.5, 2)
ratio_cell = best_ratio(lambda t: silicon_cell_resistance(t, h), 0.5, 2)
assert ratio_root > 1 > ratio_cell
assert abs(ratio_cell - ratio_floor) < 0.1
R_insulated = silicon_cell_resistance(w, 0.0)
R_cell = silicon_cell_resistance(w, h)
cell_penalty = R_cell / silicon_cell_resistance(ratio_cell * w, h) - 1
assert 0 <= cell_penalty < 0.02

# Conductivity falling with temperature: first integral against a full solution
def kappa(theta):
    return (1 + theta / T_coolant)**(-k_exponent)


def scaled_root_flow(theta_b):
    return np.sqrt(2 * quad(lambda v: kappa(v) * v, 0, theta_b)[0])


for theta_b in (rise_H, 100.0):
    mesh = np.linspace(0, 10, 200)
    guess = theta_b * np.exp(-mesh)
    solution = solve_bvp(lambda x, f: np.vstack((-f[1] / kappa(f[0]), -f[0])),
                         lambda a, b: np.array([a[0] - theta_b, b[1]]),
                         mesh, np.vstack((guess, guess)), tol=1e-6)
    assert solution.success
    assert abs(solution.y[1, 0] / scaled_root_flow(theta_b) - 1) < 1e-4
k_loss = 1 - scaled_root_flow(rise_H) / rise_H

rise_thin_water = q_chip / G_best * R_deep(0.8 * xi_out)
meV_per_K = constants.k / constants.e * 1e3

print(f"channel width w = {w*1e6:.1f} um")
print(f"channel depth H = {H*1e6:.0f} um")
print(f"channel length L = {L*1e3:.1f} mm")
print(f"pressure drop = {pressure_drop/1e5:.1f} bar")
print(f"chip heat flux q = {q_chip/1e4:.0f} W/cm2")
print(f"coolant inlet temperature = {T_coolant:.0f} K")
print(f"silicon conductivity k = {k:.0f} W/(m K)")
print(f"water conductivity k_f = {k_f:.2f} W/(m K)")
print(f"water density = {rho:.0f} kg/m3")
print(f"water heat capacity = {c_p:.0f} J/(kg K)")
print(f"water viscosity = {viscosity*1e3:.2f} mPa s")
print(f"Nusselt number = {nusselt_exact} = {Nu:.4f}")
print(f"heat transfer coefficient h = {h/1e4:.2f} W/(cm2 K)")
print(f"fin length at t = w: {fin_length*1e6:.1f} um")
print(f"H / fin length at t = w: {H/fin_length:.2f}")
print(f"wall Biot number h t/(2 k) at t = w: {h*w/(2*k):.5f}")
print(f"optimum t/w, discretized deep fin = {ratio_deep:.4f}")
print(f"optimum thickness t = {w*1e6:.1f} um = {w*1e10:.3g} angstrom")
print(f"G at t = w, formula = {G_best/1e4:.2f} W/(cm2 K)")
print(f"G at t = w, discretized fin = {G_discrete/1e4:.2f} W/(cm2 K)")
print(f"loss of G at t = w/2: {100*half_loss:.2f} %")
print(f"loss of G at t = 2w: {100*double_loss:.2f} %")
print(f"mean water speed u = {u:.2f} m/s")
print(f"Reynolds number = {reynolds:.0f}")
print(f"Prandtl number = {prandtl:.2f}")
print(f"flow entrance, round-tube rule (too long for plates) = {0.05*reynolds*2*w*1e3:.2f} mm")
print(f"thermal entrance, round-tube rule (too long for plates) = {0.05*reynolds*prandtl*2*w*1e3:.2f} mm")
print(f"warming coordinate at outlet xi = {xi_out:.3f}")
print(f"warming factor R(xi), infinite depth = {R_deep(xi_out):.3f}")
print(f"rise q/G without water warming = {q_chip/G_best:.2f} K")
print(f"outlet rise, infinite depth = {rise_deep:.2f} K"
      f" = {rise_deep*meV_per_K:.3f} meV")
print(f"outlet rise, resolved water, deep = {rise_resolved:.2f} K")
print(f"optimum t/w, resolved warming water, deep = {ratio_warm:.4f}")
print(f"optimum t/w with depth conduction in water = {ratio_water:.4f}")
print(f"test depth {shallow*1e6:.0f} um, unwarmed: t/w = {ratio_shallow:.3f}")
print(f"optimum t/w at depth H, unwarmed water = {ratio_H_cold:.4f}")
print(f"optimum t/w at depth H, warming water = {ratio_H_warm:.3f}")
print(f"same, resolved water = {ratio_H_resolved:.3f}")
print(f"optimum t/w at depth 2H, warming water = {ratio_2H_warm:.3f}")
print(f"outlet rise at depth H, t = w: {rise_H:.2f} K")
print(f"outlet rise at depth H, best t: {rise_H_best:.2f} K")
print(f"floor parameter epsilon = {eps:.4f}")
print(f"optimum t/w with cooled floor, formula = {ratio_floor:.3f}")
print(f"optimum t/w, 2D silicon, insulated floor = {ratio_root:.3f}")
print(f"optimum t/w, 2D silicon, cooled floor = {ratio_cell:.3f}")
print(f"2D resistance x G, insulated floor, t = w: {R_insulated*G_best:.4f}")
print(f"2D resistance x G, cooled floor, t = w: {R_cell*G_best:.4f}")
print(f"2D resistance penalty of t = w, cooled floor: {100*cell_penalty:.2f} %")
print(f"fin flow loss from k(T) at outlet rise: {100*k_loss:.2f} %")
print(f"outlet rise if viscosity is 20 % lower = {rise_thin_water:.2f} K")
print(f"streamwise conduction away from the ends, (fin length/L)^2 = {(fin_length/L)**2:.5f}")
print("verified")
```

Running it gives:

```
channel width w = 20.0 um
channel depth H = 600 um
channel length L = 3.0 mm
pressure drop = 2.0 bar
chip heat flux q = 500 W/cm2
coolant inlet temperature = 300 K
silicon conductivity k = 140 W/(m K)
water conductivity k_f = 0.61 W/(m K)
water density = 1000 kg/m3
water heat capacity = 4180 J/(kg K)
water viscosity = 0.85 mPa s
Nusselt number = 140/17 = 8.2353
heat transfer coefficient h = 12.56 W/(cm2 K)
fin length at t = w: 105.6 um
H / fin length at t = w: 5.68
wall Biot number h t/(2 k) at t = w: 0.00897
optimum t/w, discretized deep fin = 1.0000
optimum thickness t = 20.0 um = 2e+05 angstrom
G at t = w, formula = 66.30 W/(cm2 K)
G at t = w, discretized fin = 66.30 W/(cm2 K)
loss of G at t = w/2: 5.72 %
loss of G at t = 2w: 5.72 %
mean water speed u = 2.61 m/s
Reynolds number = 123
Prandtl number = 5.82
flow entrance, round-tube rule (too long for plates) = 0.25 mm
thermal entrance, round-tube rule (too long for plates) = 1.43 mm
warming coordinate at outlet xi = 3.448
warming factor R(xi), infinite depth = 2.255
rise q/G without water warming = 7.54 K
outlet rise, infinite depth = 17.00 K = 1.465 meV
outlet rise, resolved water, deep = 17.01 K
optimum t/w, resolved warming water, deep = 0.9998
optimum t/w with depth conduction in water = 0.9939
test depth 158 um, unwarmed: t/w = 0.679
optimum t/w at depth H, unwarmed water = 0.9995
optimum t/w at depth H, warming water = 0.968
same, resolved water = 0.969
optimum t/w at depth 2H, warming water = 1.000
outlet rise at depth H, t = w: 17.04 K
outlet rise at depth H, best t: 17.04 K
floor parameter epsilon = 0.0947
optimum t/w with cooled floor, formula = 0.828
optimum t/w, 2D silicon, insulated floor = 1.052
optimum t/w, 2D silicon, cooled floor = 0.867
2D resistance x G, insulated floor, t = w: 1.0263
2D resistance x G, cooled floor, t = w: 0.9315
2D resistance penalty of t = w, cooled floor: 0.23 %
fin flow loss from k(T) at outlet rise: 2.38 %
outlet rise if viscosity is 20 % lower = 15.50 K
streamwise conduction away from the ends, (fin length/L)^2 = 0.00124
verified
```
